# How far an embedded Schottky diode keeps the body junction off

I want the largest reverse current density that a SiC MOSFET cell with an embedded Schottky contact carries before its body junction injects holes beyond a set allowance.

**Conventions.** The gate holds the channel off. The source is positive with respect to the drain, and $J>0$ is the Schottky current per total cell area, flowing from source to drain. All specific resistances refer to that same area. The source metal touches both the p-body (ohmic, no voltage drop in contact or body) and the Schottky contact. Below them I place one node $n$, which is the n side of the body junction and also the lower end of the Schottky path. Between Schottky contact and node lies $R_\text{loc}$; between node and drain lies $R_D$. Both are ohmic.

## Problem 1. What bias does the body junction see?

Find the junction bias for the embedded diode, and for an external Schottky diode connected in parallel with a MOSFET that has no embedded one.

**Solution.** I start at the source and walk to the node through the Schottky contact. The contact drops $V_\text{SB}(J)$ and the local path drops $JR_\text{loc}$, so

$$V_\text{body}=V_S-V_n=V_\text{SB}(J)+JR_\text{loc}.$$

The drift layer comes after the node. It raises the terminal voltage,

$$V_{SD}=V_\text{SB}(J)+J(R_\text{loc}+R_D),$$

but it cancels from $V_S-V_n$.

For the external case I give the separate diode the same active area, the same contact and the same $R_\text{loc}$ and $R_D$. The current now flows through the diode's drift layer, not the MOSFET's. I set the voltage drop of any body current in the MOSFET to zero up to the threshold. The MOSFET's node then sits at drain potential, and its body junction sees the full terminal voltage:

$$V_\text{body}^\text{ext}=V_\text{SB}(J)+J(R_\text{loc}+R_D).$$

So both cases have the form $V_\text{SB}(J)+JR$, with $R=R_\text{loc}$ for the embedded diode and $R=R_\text{loc}+R_D$ for the external one.

## Problem 2. At which bias does the body junction count as on?

I call the junction off while the hole density $p$ at the n-side edge of its depletion region stays below $\eta N_D$, where $N_D$ is the donor density there. Find the threshold $V_{pn}$.

**Solution.** My premises are full ionisation, nondegenerate carriers, quasi-neutrality at the edge and flat quasi-Fermi levels across the depletion region. Neutrality gives $n=N_D+p$, and the quasi-Fermi splitting $qV_\text{body}$ gives

$$p\,(N_D+p)=N_CN_V\exp\!\left(-\frac{E_g-qV_\text{body}}{k_BT}\right).$$

The left side grows with $p$ and the right side with $V_\text{body}$, so there is one threshold. I insert $p=\eta N_D$ and take the logarithm:

$$V_{pn}=\frac{E_g}{q}-\frac{k_BT}{q}\ln\frac{N_CN_V}{\eta(1+\eta)N_D^2}.$$

## Problem 3. Which current reaches the threshold?

The contact obeys thermionic emission with unit ideality factor and a fixed barrier $\phi_B$ (an energy). It covers the fraction $f$ of the cell area. Find $J_\text{max}$.

**Solution.** With $v=k_BT/q$, the drop at the contact is

$$V_\text{SB}(J)=v\ln\!\left(1+\frac{J}{J_s}\right),\qquad J_s=fA^*T^2e^{-\phi_B/k_BT}.$$

The junction bias has the slope

$$\frac{dV_\text{body}}{dJ}=\frac{v}{J+J_s}+R>0.$$

It therefore rises steadily from zero, and for $V_{pn}>0$ it crosses $V_{pn}$ once. Below the crossing the junction is off. For the embedded diode the crossing is at

$$\boxed{J_\text{max}=\frac{V_{pn}-V_\text{SB}(J_\text{max})}{R_\text{loc}}}$$

The Schottky drop has to be taken at $J_\text{max}$ itself, so this is an implicit equation. To solve it for either $R$, I set $y=(J_\text{max}+J_s)R/v$. Then $J_\text{max}R/v=y-J_sR/v$ and $1+J_\text{max}/J_s=yv/(J_sR)$, which turns the threshold condition into

$$y+\ln y=\frac{V_{pn}+J_sR}{v}+\ln\frac{J_sR}{v}.$$

Exponentiating gives $ye^y$ on the left. With the principal Lambert function $W_0$,

$$J_\text{max}=\frac{v}{R}\,W_0\!\left[\frac{J_sR}{v}\exp\!\left(\frac{V_{pn}+J_sR}{v}\right)\right]-J_s.$$

A comparison follows without numbers. The larger $R$ of the external diode makes its bias higher at every $J>0$, so $J_\text{ext}<J_\text{emb}$. Its Schottky drop at threshold is then smaller, which leaves more voltage for its resistance: $J_\text{ext}(R_\text{loc}+R_D)>J_\text{emb}R_\text{loc}$. Together,

$$1<\frac{J_\text{emb}}{J_\text{ext}}<\frac{R_\text{loc}+R_D}{R_\text{loc}}.$$

## Problem 4. Where do the two resistances come from?

The Schottky current passes a neck of conducting width $w$, depth $d$, donor density $N_J$ and mobility $\mu_J$ in a stripe cell of pitch $W_c$. A constriction resistance $R_\text{sp}$ connects the neck mouth to the node. The drift layer has donor density $N_D$ and mobility $\mu_D$, and must hold the voltage $V_B$ with peak field $E_m$. Find $R_\text{loc}$ and $R_D$.

**Solution.** The neck concentrates the current density to $JW_c/w$. Its field is $JW_c/(wq\mu_JN_J)$, and over the depth $d$ this gives

$$R_\text{loc}=\frac{W_c\,d}{w\,q\mu_JN_J}+R_\text{sp}.$$

For the drift layer I use a one-dimensional, fully depleted layer of thickness $t$ and permittivity $\varepsilon$. The blocking field falls as $E(z)=E_m-qN_Dz/\varepsilon$. Its integral must equal $V_B$:

$$E_mt-\frac{qN_Dt^2}{2\varepsilon}=V_B.$$

The root whose field stays positive down to the bottom is

$$t=\frac{\varepsilon E_m}{qN_D}\left(1-\sqrt{1-\frac{2qN_DV_B}{\varepsilon E_m^2}}\right),$$

which requires $2qN_DV_B<\varepsilon E_m^2$. In reverse conduction the layer is undepleted. With zero substrate and drain-contact resistance,

$$R_D=\frac{t}{q\mu_DN_D}.$$

The blocking voltage enters through $t$, hence through $R_D$. At fixed $N_D$ and fixed cell data it leaves the embedded diode's $J_\text{max}$ unchanged.

## Problem 5. A 3.3 kV SiC MOSFET with an embedded Schottky diode

Evaluate both limits at 300 K for a hole allowance $\eta$ = 0.01.

**Solution.** For the 4H-SiC gap I take the compiled value 3.26 eV (Daiki Deguchi 2016). Its temperature is not stated, and I assign it to the model at 300 K. The other parameters are assumed:

| Assumed parameter | Value |
|---|---|
| $N_C$, $N_V$ | 2 × 10¹⁹ cm⁻³, 2 × 10¹⁹ cm⁻³ |
| $N_D$, $\mu_D$ | 3 × 10¹⁵ cm⁻³, 900 cm²/(V s) |
| $N_J$, $\mu_J$ | 3 × 10¹⁶ cm⁻³, 600 cm²/(V s) |
| $w$, $d$, $W_c$ | 1 µm, 1 µm, 10 µm |
| $R_\text{sp}$ | 1 mΩ cm² |
| $\phi_B$, $A^*$ | 1.2 eV, 150 A/(cm² K²) |
| $E_m$, $\varepsilon/\varepsilon_0$ | 2 MV/cm, 10 |

The Schottky contact fills the neck width, so $f=w/W_c$.

**Threshold.** Problem 2 gives $V_{pn}$ = 2.69 V.

**Resistances.** The neck contributes 0.347 mΩ cm², and with the constriction $R_\text{loc}$ = 1.35 mΩ cm². The blocking condition gives $t$ = 24.9 µm and $R_D$ = 5.77 mΩ cm².

**Limits.** The Lambert formula, once with $R_\text{loc}$ and once with $R_\text{loc}+R_D$, gives:

| Quantity at threshold | Embedded | External |
|---|---|---|
| $V_\text{SB}$ (V) | 1.02 | 0.977 |
| $J_\text{max}$ (A/cm²) | 1240 | 240 |
| $V_{SD}$ (V) | 9.82 | 2.69 |

As a check by hand, I put the embedded Schottky drop back into the boxed equation:

$J_\text{max}$ = (2.69 V − 1.02 V) / (1.35 mΩ cm²) = 1240 A/cm².

The embedded diode carries 5.15 times the external diode's current density before the body junction reaches the allowance. This lies below the resistance ratio 5.28, as Problem 3 requires. At its limit the embedded cell has 9.82 V across its terminals, while its body junction sees 2.69 V; the difference drops in the drift layer, below the node. These limits belong to the model with the assumed parameters above.